# Wurtzite at A: a trivial factor system and time-reversal pairing

At the point $\mathrm A=(0,0,\pi/c)$ of the wurtzite Brillouin zone, the irreducible representations (irreps) of the space group $P6_3mc$ are those of the point group $C_{6v}$, multiplied by $-i$ on the screw and glide operations. Their dimensions are 1 and 2, as at the zone centre $\Gamma$. Complex conjugation turns each of them into a different irrep, and time reversal makes the two degenerate. For phonons, each $A_1$ branch meets a $B_1$ branch at A in a doublet, and each $E_1$ branch meets an $E_2$ branch in a quartet.

## 1. Premises and conventions

### Structure

The lattice vectors $\mathbf T$ are the integer combinations of

$$\mathbf a_1=a\,(1,0,0),\qquad \mathbf a_2=a\left(-\tfrac12,\tfrac{\sqrt3}{2},0\right),\qquad \mathbf a_3=c\,(0,0,1).$$

Define $\mathbf s=(0,a/\sqrt3,0)$ and $\boldsymbol\tau=\mathbf a_3/2$. With the atoms named after GaN and an internal parameter $0<\zeta<1/2$, the four atoms of the cell lie at

$$\mathrm{Ga}_1:\ \mathbf s,\qquad \mathrm N_1:\ \mathbf s+\zeta\mathbf a_3,\qquad \mathrm{Ga}_2:\ -\mathbf s+\boldsymbol\tau,\qquad \mathrm N_2:\ -\mathbf s+\boldsymbol\tau+\zeta\mathbf a_3 .$$

### Space group

An operation $g=\{R|\mathbf t\}$ sends $\mathbf r$ to $R\mathbf r+\mathbf t$, so that

$$\{R_1|\mathbf t_1\}\{R_2|\mathbf t_2\}=\{R_1R_2\,|\,\mathbf t_1+R_1\mathbf t_2\}.\tag{1}$$

The group $P6_3mc$ is generated by the lattice translations, the threefold rotation $C_3$ about $z$, the mirror $x\to-x$, and the screw $S=\{C_2|\boldsymbol\tau\}$ along $z$. The mirror fixes $\mathbf s$, and $C_3\mathbf s=\mathbf s-\mathbf a_1-\mathbf a_2$, so both send each of the four sublattices to itself. The screw exchanges the sublattices 1 and 2 of each species. The group therefore falls into two sets:

- **Rotations and mirrors**, $\{R|\mathbf T\}$, with $R$ in the classes $E$, $2C_3$, $3\sigma_v$ of the subgroup $C_{3v}$.
- **Screws and glides**, $\{R|\boldsymbol\tau+\mathbf T\}$, with $R$ in the classes $C_2$, $2C_6$, $3\sigma_d$.

Here $\sigma_v$ denotes the true mirrors and $\sigma_d$ the reflections that occur in glides. The component $t_z$ is an integer multiple of $c$ in the first set and a half-odd multiple in the second. Hence

$$\eta(R)\equiv e^{2\pi i t_z/c}=\begin{cases}+1 & \text{for } E,\ C_3,\ \sigma_v,\\ -1 & \text{for } C_2,\ C_6,\ \sigma_d.\end{cases}\tag{2}$$

### Dynamics

The crystal is infinite, perfect and harmonic, with no velocity-dependent forces. A normal mode displaces the atom of mass $m_{\mathbf r}$ at site $\mathbf r$ by $\mathrm{Re}[\mathbf w(\mathbf r)e^{-i\omega t}]/\sqrt{m_{\mathbf r}}$, where

$$H\mathbf w=\omega^2\mathbf w,\qquad (H\mathbf w)(\mathbf r)=\sum_{\mathbf r'}\frac{\Phi(\mathbf r,\mathbf r')}{\sqrt{m_{\mathbf r}m_{\mathbf r'}}}\,\mathbf w(\mathbf r').\tag{3}$$

We make three assumptions about the $3\times3$ force-constant matrices $\Phi$.

1. They are real, and $\Phi(\mathbf r',\mathbf r)=\Phi(\mathbf r,\mathbf r')^{\mathsf T}$.
2. They respect the space group: $\Phi(g\mathbf r,g\mathbf r')=R\,\Phi(\mathbf r,\mathbf r')R^{\mathsf T}$.
3. The sums in (3) converge for the Bloch waves considered, and they are differentiable in the wave vector near A.

A space-group operation acts on a displacement field as

$$\big(U(g)\mathbf w\big)(\mathbf r)=R\,\mathbf w(g^{-1}\mathbf r),\tag{4}$$

and assumption 2 says that $U(g)$ commutes with $H$.

Reversing $t$ in $\mathrm{Re}[\mathbf w e^{-i\omega t}]$ has the same effect as replacing $\mathbf w$ by $\mathbf w^*$. Time reversal is therefore the antilinear operator $\Theta\mathbf w=\mathbf w^*$, with $\Theta^2=+1$. Because $\Phi$ and $R$ are real,

$$\Theta H=H\Theta,\qquad \Theta\,U(g)=U(g)\,\Theta.\tag{5}$$

Displacements are ordinary vectors, so all representations below are single-valued.

## 2. Bloch waves on the line from Γ to A

Let $V_k$ be the space of fields with $\mathbf w(\mathbf r+\mathbf T)=e^{i\mathbf k\cdot\mathbf T}\mathbf w(\mathbf r)$ for $\mathbf k=(0,0,k)$. It has dimension 12, three components for each of four atoms. The scalar product is the sum of $\mathbf w^*\cdot\mathbf w'$ over one cell, and $H$ is Hermitian on $V_k$ by assumption 1. From (4), a translation acts on $V_k$ as

$$U(\{E|\mathbf T\})=e^{-i\mathbf k\cdot\mathbf T},\tag{6}$$

which fixes the sign convention of all later phases.

The little group of $\mathbf k$ consists of the operations for which $R\mathbf k$ equals $\mathbf k$ up to a reciprocal lattice vector. A *small irrep* is an irrep of the little group in which translations are represented as in (6). Every element of $C_{6v}$ leaves the $z$ direction unchanged, so

$$R\mathbf k=\mathbf k\quad\text{for all } R \text{ in } C_{6v}.\tag{7}$$

The little group is thus the whole space group at every point of the line, including A, and the small irreps are irreps of $P6_3mc$ itself.

## 3. The factor system is trivial

Let $D$ be a small irrep. Remove the translation phase by defining

$$\rho(R)=e^{i\mathbf k\cdot\mathbf t}\,D(\{R|\mathbf t\}).$$

Adding a lattice vector $\mathbf T$ to $\mathbf t$ multiplies the exponential by $e^{i\mathbf k\cdot\mathbf T}$ and, by (6), multiplies $D$ by $e^{-i\mathbf k\cdot\mathbf T}$. The two factors cancel, so $\rho$ is a well-defined function on the point group.

Its multiplication law follows from (1) and from $D(g_1)D(g_2)=D(g_1g_2)$:

$$\rho(R_1)\rho(R_2)=e^{i\mathbf k\cdot(\mathbf t_1+\mathbf t_2)}D(g_1g_2)=e^{i\mathbf k\cdot(\mathbf t_1+\mathbf t_2)}\,e^{-i\mathbf k\cdot(\mathbf t_1+R_1\mathbf t_2)}\,\rho(R_1R_2).$$

The terms in $\mathbf t_1$ cancel. Since $R_1$ is orthogonal, $\mathbf k\cdot R_1\mathbf t_2=(R_1^{-1}\mathbf k)\cdot\mathbf t_2$, and we obtain

$$\rho(R_1)\rho(R_2)=\exp\!\big[-i\,(R_1^{-1}\mathbf k-\mathbf k)\cdot\mathbf t_2\big]\,\rho(R_1R_2).\tag{8}$$

The phases in (8) form the *factor system*. For one of them to differ from 1, the vector $R_1^{-1}\mathbf k-\mathbf k$ must be nonzero. By (7) it vanishes for every $R_1$, so the factor system is trivial. This holds at A as well, although A lies on the zone boundary and the group contains fractional translations.

Thus $\rho$ is an ordinary representation of $C_{6v}$. It differs from $D$ by scalar factors, so the two have the same invariant subspaces and $\rho$ is irreducible. Conversely, reading the calculation backwards shows that every irrep $\rho_\alpha$ of $C_{6v}$ gives a small irrep. The complete list on the line is

$$D^k_\alpha(\{R|\mathbf t\})=e^{-ikt_z}\rho_\alpha(R),\qquad \alpha=A_1,A_2,B_1,B_2,E_1,E_2.\tag{9}$$

## 4. The small irreps at A

The characters $\chi_\alpha$ of $C_{6v}$ are listed below. We name $B_1$ the irrep that is odd under $C_6$ and even under the true mirrors.

| $\alpha$ | $E$ | $2C_3$ | $3\sigma_v$ | $C_2$ | $2C_6$ | $3\sigma_d$ |
|---|---|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | −1 | 1 | 1 | −1 |
| $B_1$ | 1 | 1 | 1 | −1 | −1 | −1 |
| $B_2$ | 1 | 1 | −1 | −1 | −1 | 1 |
| $E_1$ | 2 | −1 | 0 | −2 | 1 | 0 |
| $E_2$ | 2 | −1 | 0 | 2 | −1 | 0 |

The row $B_1$ is the sign $\eta$ of (2). All six irreps can be written with real matrices: $E_1$ is the action of $R$ on $(x,y)$, and $E_2$ is that action multiplied by $\eta$.

At $k=\pi/c$, the phase in (9) is 1 for $\mathbf t=0$ and $e^{-i\pi/2}=-i$ for $\mathbf t=\boldsymbol\tau$. Taking these two translations for the representatives of the two sets gives the characters at A:

| $\alpha$ | $E$ | $2C_3$ | $3\sigma_v$ | $C_2$ screw | $2C_6$ screws | $3\sigma_d$ glides |
|---|---|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | $-i$ | $-i$ | $-i$ |
| $A_2$ | 1 | 1 | −1 | $-i$ | $-i$ | $i$ |
| $B_1$ | 1 | 1 | 1 | $i$ | $i$ | $i$ |
| $B_2$ | 1 | 1 | −1 | $i$ | $i$ | $-i$ |
| $E_1$ | 2 | −1 | 0 | $2i$ | $-i$ | 0 |
| $E_2$ | 2 | −1 | 0 | $-2i$ | $i$ | 0 |

Each label is the one that the irrep carries when followed from $\Gamma$ along $+z$. The imaginary entries agree with the square of the screw. By (1), $S^2=\{E|\mathbf a_3\}$, which (6) represents at A by $-1$, so $U(S)$ has the eigenvalues $\pm i$ there.

## 5. Complex conjugation pairs the irreps

Take the complex conjugate of (9) with $\rho_\alpha$ real, and split the phase so that (2) appears:

$$D^k_\alpha(g)^*=e^{ikt_z}\rho_\alpha(R)=e^{-i(2\pi/c-k)t_z}\,\eta(R)\,\rho_\alpha(R).$$

The product $\eta\rho_\alpha$ is the irrep $\bar\alpha=B_1\otimes\alpha$. Therefore

$$\big(D^k_\alpha\big)^*\cong D^{\,2\pi/c-k}_{\bar\alpha},\tag{10}$$

where $\cong$ denotes equivalence. Multiplying each row of the first table by the row $B_1$ gives the partners

$$A_1\leftrightarrow B_1,\qquad A_2\leftrightarrow B_2,\qquad E_1\leftrightarrow E_2.\tag{11}$$

At $k=\pi/c$, the wave numbers on the two sides of (10) coincide:

$$\big(D^{\mathrm A}_\alpha\big)^*\cong D^{\mathrm A}_{\bar\alpha}.\tag{12}$$

In the second table, conjugation keeps the first three columns and reverses the signs of the $C_2$, $C_6$ and glide columns. The character of the $C_2$ screw is nonzero in every row, so every irrep differs in character from its conjugate. No small irrep at A is equivalent to its own conjugate.

## 6. Time reversal makes the partners degenerate

### Proof

**Step 1.** At A the Bloch factors $e^{i\mathbf k\cdot\mathbf T}$ are $\pm1$. They are real, so $\Theta$ maps the space $V_{\mathrm A}$ to itself.

**Step 2.** Since $H$ commutes with all $U(g)$, each eigenspace of $H$ in $V_{\mathrm A}$ is a sum of irreducible subspaces. Let $W$ be one of them, with eigenvalue $\omega^2$, irrep $\alpha$ and a basis obeying

$$U(g)\mathbf w_j=\sum_l \mathbf w_l\,\big[D^{\mathrm A}_\alpha(g)\big]_{lj}.$$

**Step 3.** Apply $\Theta$ to this relation and to the eigenvalue equation. Using (5) and the reality of $\omega^2$,

$$H\mathbf w_j^*=\omega^2\mathbf w_j^*,\qquad U(g)\mathbf w_j^*=\sum_l \mathbf w_l^*\,\big[D^{\mathrm A}_\alpha(g)\big]_{lj}^* .$$

The subspace $\Theta W$ thus has the same frequency as $W$, and by (12) it carries the irrep $\bar\alpha$.

**Step 4.** The operators $U(g)$ are unitary and leave $\Theta W$ invariant, so the orthogonal projection onto $\Theta W$ commutes with them. Restricted to $W$, this projection intertwines two inequivalent irreps, and Schur's lemma makes it zero. Hence $W$ and $\Theta W$ are orthogonal, and the eigenspace contains $W\oplus\Theta W$, of twice the dimension of $W$.

**Result.** Every level at A is a sum of the following multiplets:

| Multiplet | Dimension |
|---|---|
| $A_1\oplus B_1$ | 2 |
| $A_2\oplus B_2$ | 2 |
| $E_1\oplus E_2$ | 4 |

### The same result from Herring's criterion

For $\Theta^2=+1$, Herring's criterion uses the average of the small-irrep character of $g^2$, taken over one representative $g$ for each $R$ that sends $\mathbf k$ to $-\mathbf k$ up to a reciprocal lattice vector. The value $+1$ means no added degeneracy, $-1$ means that the irrep occurs twice, and $0$ means that it is joined to an inequivalent irrep.

At A, all 12 representatives qualify. In the first set, the identity and the three mirrors square to $E$, and the two threefold rotations square to threefold rotations. In the second set, $R\boldsymbol\tau=\boldsymbol\tau$ gives $g^2=\{R^2|\mathbf a_3\}$, which carries the Bloch factor $-1$. There $R^2$ is $E$ for the $C_2$ screw and the three glides, and a threefold rotation for the two $C_6$ screws. The average is

$$\tfrac1{12}\Big(\big[4\chi_\alpha(E)+2\chi_\alpha(C_3)\big]-\big[4\chi_\alpha(E)+2\chi_\alpha(C_3)\big]\Big)=0$$

for every $\alpha$, in agreement with (12).

Each square bracket equals 6 for all six irreps. If the screws and glides are removed from the group, the first bracket remains, the average over the six remaining representatives is $+1$, and time reversal adds no degeneracy. The pairing therefore needs the screws and glides.

### The space group alone does not force the pairing

On $V_{\mathrm A}$ define $Z=iU(S)$. Since $U(S)$ is unitary and $U(S)^2=-1$, the operator $Z$ is Hermitian and $Z^2=1$. By (9), it acts on the irrep $\alpha$ as

$$Z=i\,(-i)\,\rho_\alpha(C_2)=\rho_\alpha(C_2),$$

which is $+1$ for $A_1$, $A_2$, $E_2$ and $-1$ for $B_1$, $B_2$, $E_1$. Being a scalar on each irreducible subspace, $Z$ commutes with every $U(g)$. Because $\Theta$ is antilinear, $\Theta Z=-Z\Theta$.

For real $\varepsilon$, the operator $H+\varepsilon Z$ therefore has the full space-group symmetry and breaks time reversal. Partners have opposite values of $Z$, so their eigenvalues move to $\omega^2+\varepsilon$ and $\omega^2-\varepsilon$. The pairing needs time reversal as well as the screws and glides.

## 7. The phonon branches

### Symmetry of the twelve modes

Write a field in $V_k$ as $\mathbf w(\mathbf r)=e^{ikz}\,\mathbf e_\kappa$, where $z$ is the height of the atom and $\kappa$ is its sublattice. The site $g^{-1}\mathbf r$ has height $z-t_z$, so (4) acts on the amplitudes as

$$\mathbf e_\kappa\ \longrightarrow\ e^{-ikt_z}\,R\,\mathbf e_{g^{-1}\kappa}.\tag{13}$$

The prefactor is the phase in (9). The remainder is a representation of $C_{6v}$ that does not depend on $k$, namely the product of the sublattice permutation and the vector representation.

For each species, call an amplitude *even* if $\mathbf e_2=\mathbf e_1$ and *odd* if $\mathbf e_2=-\mathbf e_1$. Screws and glides exchange the two sublattices, so the even combination transforms as $A_1$ and the odd one as $\eta=B_1$. A vector splits into its $z$ component, $A_1$, and its in-plane part, $E_1$. With two species,

$$2\,(A_1\oplus B_1)\otimes(A_1\oplus E_1)=2A_1\oplus2B_1\oplus2E_1\oplus2E_2.\tag{14}$$

The longitudinal modes, polarised along $z$, are $A_1$ if even and $B_1$ if odd. The transverse modes are $E_1$ if even and $E_2$ if odd. The irreps $A_2$ and $B_2$ do not occur.

By Schur's lemma, $H$ reduces for each $\alpha$ in (14) to a Hermitian $2\times2$ block acting on the Ga and N amplitudes. The line thus carries eight branches, four nondegenerate and four twofold. At A they join into **two doublets** $A_1\oplus B_1$ and **two quartets** $E_1\oplus E_2$, which accounts for all 12 modes.

### Standing waves of a doublet

Write an $A_1$ mode at A as $\mathbf w=\mathbf p+i\mathbf q$ with real fields $\mathbf p$ and $\mathbf q$. Its orthogonality to $\mathbf w^*$ makes $\mathbf p$ and $\mathbf q$ orthogonal and equal in norm. The real and imaginary parts of $U(S)\mathbf w=-i\mathbf w$ are

$$U(S)\mathbf p=\mathbf q,\qquad U(S)\mathbf q=-\mathbf p.$$

The doublet therefore consists of two standing waves that the screw turns into each other. If the Ga amplitude is nonzero and chosen real, successive Ga planes move in the pattern $1,0,-1,0$ in $\mathbf p$ and $0,1,0,-1$ in $\mathbf q$.

### How the branches meet

Away from A, the operator $\Theta$ maps $V_k$ to $V_{-k}$, which is the same space as $V_{2\pi/c-k}$. Step 3 and (10) then show that a mode of symmetry $\alpha$ at $k$ has the same frequency as a mode of symmetry $\bar\alpha$ at $2\pi/c-k$. Number the two branches of each symmetry by $j=1,2$ in order of increasing frequency. Then

$$\omega_{\alpha j}(\pi/c+\delta)=\omega_{\bar\alpha j}(\pi/c-\delta).\tag{15}$$

If the two eigenvalues of the block are distinct and positive at A, assumption 3 makes each frequency differentiable there. Differentiating (15) at $\delta=0$ gives

$$\left.\frac{d\omega_{\alpha j}}{dk}\right|_{\mathrm A}=-\left.\frac{d\omega_{\bar\alpha j}}{dk}\right|_{\mathrm A}.\tag{16}$$

Partner branches reach A with equal frequencies and opposite slopes. By (15), the $B_1$ and $E_2$ branches are the continuations of the $A_1$ and $E_1$ branches beyond A, folded back into the zone.

## 8. Numerical illustration: a plane model of GaN

### Model and dispersion

For $\mathbf k$ along $z$, all atoms of one plane move together. In the model, springs couple neighbouring planes and there is no macroscopic electric field. Each Ga plane is bound to the N plane above it by a constant $K_1$ per atom, and that N plane is bound to the next Ga plane by $K_2$.

The coupling matrix between two planes commutes with $C_{3v}$, so it is diagonal, with one longitudinal (L) value and two equal transverse (T) values. The screw makes the constants the same in both halves of the cell. For either polarisation, let $X_n$ and $Y_n$ be the displacements of the $n$th Ga and N planes, which repeat with spacing $d=c/2$ and have atomic masses $m_1$ and $m_2$. Then

$$m_1\ddot X_n=K_1(Y_n-X_n)+K_2(Y_{n-1}-X_n),$$

$$m_2\ddot Y_n=K_1(X_n-Y_n)+K_2(X_{n+1}-Y_n).$$

Put $K=K_1+K_2$ and $M=m_1+m_2$, and take both displacements proportional to $e^{i(qnd-\omega t)}$. A nonzero solution requires

$$(K-m_1\omega^2)(K-m_2\omega^2)=\left|K_1+K_2e^{iqd}\right|^2=K^2-4K_1K_2\sin^2(qd/2),$$

that is,

$$m_1m_2\,\omega^4-KM\omega^2+4K_1K_2\sin^2(qd/2)=0.\tag{17}$$

The lower and upper roots are

$$\omega_\pm^2=\frac{KM}{2m_1m_2}\left[1\pm\sqrt{1-\gamma\sin^2(qd/2)}\right],\qquad \gamma=\frac{16K_1K_2m_1m_2}{K^2M^2}.\tag{18}$$

Even modes have $q=k$. Odd modes carry the extra factor $(-1)^n$, which corresponds to $q=k-2\pi/c$. Hence

$$\sin^2(qd/2)=\begin{cases}\sin^2(kc/4) & \text{for } A_1,\ E_1,\\ \cos^2(kc/4) & \text{for } B_1,\ E_2.\end{cases}\tag{19}$$

Both expressions equal $1/2$ at A, so the model shows the pairing (11).

Differentiating (17) with respect to $q$ gives

$$\left(2m_1m_2\omega^2-KM\right)\omega\,\frac{d\omega}{dq}=-K_1K_2\,d\,\sin(qd).$$

By (18), the bracket equals $\pm KM\sqrt{1-\gamma/2}$ at A. The even branches have $qd=\pi/2$ there, so with $K_s=K_1K_2/K$ their slopes are

$$v_\pm=\mp\frac{K_s\,d}{M\omega_\pm\sqrt{1-\gamma/2}}.\tag{20}$$

The odd branches have $qd=-\pi/2$ and the opposite slopes, as (16) requires.

### Parameters

For small $q$, the lower root of (18) becomes $\omega^2=K_sd^2q^2/M$. The mass density is $M$ divided by the volume $(\sqrt3/2)a^2d$ of one Ga–N pair. Equating the density times the squared sound velocity to an elastic constant $C$ gives

$$K_s=\frac{\sqrt3\,a^2C}{c},\qquad K_1=(1+r)K_s,\qquad K_2=\frac{K_1}{r},\tag{21}$$

where $r=K_1/K_2$. For propagation along $z$, the constant $C$ is $C_{33}$ for longitudinal waves and $C_{44}$ for transverse waves.

We use the compiled values for wurtzite GaN $C_{33}$ = 398 GPa and $C_{44}$ = 105 GPa (Oses 2018), and the masses $m_1$ = 69.72 amu and $m_2$ = 14.01 amu. The lattice constants $a$ = 0.32 nm and $c$ = 0.52 nm are assumed, as are the ratios $r$ = 1.5 for L and $r$ = 0.25 for T. The results rest on these assumed parameters and belong to the model, not to the material. Equations (21) and (18) give

| Polarisation | $K_1$ (N/m) | $K_2$ (N/m) | $\gamma$ |
|---|---|---|---|
| L | 339 | 226 | 0.535 |
| T | 44.8 | 179 | 0.357 |

### Frequencies and slopes

The frequencies $\omega/2\pi$ follow from (18) and (19), and the slopes $d\omega/dk$ at A from (20).

| Branch | $\Gamma$ (THz) | $k=\pi/(2c)$ (THz) | A (THz) | Slope at A (km/s) |
|---|---|---|---|---|
| lower $E_1$ | 0 | 1.97 | 3.70 | 3.18 |
| lower $E_2$ | 5.38 | 4.93 | 3.70 | −3.18 |
| lower $A_1$ | 0 | 3.84 | 7.30 | 6.47 |
| lower $B_1$ | 10.8 | 9.86 | 7.30 | −6.47 |
| upper $E_1$ | 17.1 | 17.0 | 16.7 | −0.704 |
| upper $E_2$ | 16.2 | 16.4 | 16.7 | 0.704 |
| upper $A_1$ | 27.2 | 26.9 | 26.2 | −1.80 |
| upper $B_1$ | 24.9 | 25.3 | 26.2 | 1.80 |

Diagonalising the full $12\times12$ dynamical matrix of the model at A gives the same four frequencies, with multiplicities 4, 2, 4, 2 in ascending order. The four are distinct, so the premises of Section 1 force no degeneracy beyond the pairing (11). In the model, the $E_1$ and $E_2$ branches cross at A in quartets at 3.70 THz and 16.7 THz, and the $A_1$ and $B_1$ branches cross in doublets at 7.30 THz and 26.2 THz.